\section*{When rigid-band and virtual-crystal pictures fail: Cu-Ni versus majority-spin Ni-Fe}

\section{The decision and the number behind it}

Before computing the electronic structure of a random alloy one must decide whether an averaged crystal will do, or whether each component must keep its own scattering potential, as in the coherent-potential approximation (CPA). For alloys of late 3d metals the decision hangs first on one ratio: the separation $\delta$ of the d resonances of the two components, divided by the half-width $D$ of their common d band. It hangs next on whether the Fermi level lies inside that band.

The estimates below give $\delta/D\approx1.1$ for Cu-Ni, $0.4$ for majority-spin Ni-Fe and $0.9$ for minority-spin Ni-Fe, all at equal composition. The averaged pictures therefore fail for Cu-Ni. In Ni-Fe they succeed for one spin at most, and there for the total density of states and, provided the majority band is full (an assumption here, not a result), for the electron count, not for the spectra of the separate components. The Cu-Ni ratio is sensitive to the assumed d occupation of Ni, as shown below.

Two averaged pictures are in use. The virtual-crystal approximation (VCA) replaces the two d levels by their mean. The rigid-band picture keeps the density of states of the host and changes its filling. If both components have the same hopping, the VCA band is the host band displaced by a constant. Once the number of electrons in the band is given, the Fermi level moves with the band and the displacement drops out. Under common hopping the two pictures thus make the same prediction, and what follows applies to both.

\section{From resonances to a two-level alloy}

In the atomic-sphere form of multiple-scattering theory, the d states of a crystal follow from $\det[P(E)-S]=0$. The matrix $S$ depends on the lattice, and the potential function $P$ on the atom. $P$ vanishes at the energy $C$ where the radial d function has logarithmic derivative $-l-1=-3$ at the sphere. Near this resonance it is nearly linear, $P(E)\approx(E-C)/\Delta$. Multiplying from both sides by $\sqrt\Delta$ gives
\begin{equation}
\det\!\left[E-C-\sqrt{\Delta}\,S\,\sqrt{\Delta}\right]=0 ,
\end{equation}
which is the eigenvalue condition of a tight-binding Hamiltonian with site energies $C$ and hopping $\sqrt\Delta S\sqrt\Delta$. In an alloy both $C$ and $\Delta$ depend on the occupant of the site. I keep the disorder in $C$ and use a common $\Delta$. Hybridization with sp states and short-range order are also left out.

Let sites be occupied at random by A, with level $\varepsilon_A$ and concentration $c$, or by B, with level $\varepsilon_B=\varepsilon_A-\delta$. The pure band is modelled by a semicircle of half-width $D$. With $t=D^2/4$, its site Green function $g$ obeys
\begin{equation}
g(z)=\frac{1}{z-t\,g(z)},\qquad
\rho_0(E)=\frac{2}{\pi D^2}\sqrt{D^2-E^2}.
\label{eq:semi}
\end{equation}
The second relation follows from $tg^2-zg+1=0$ by taking the root with $\mathrm{Im}\,g<0$ and using $\rho_0=-\mathrm{Im}\,g/\pi$.

The CPA replaces the alloy by a medium with the same complex self-energy $\Sigma(z)$ on every site. The Green function of the medium is $G(z)=g(z-\Sigma)$. Putting a real atom $i$ on one site adds the perturbation $v_i=\varepsilon_i-\Sigma$ there. Summing repeated scattering at that site gives
\begin{equation}
T_i=\frac{v_i}{1-v_iG},\qquad
G_i=G+GT_iG=\frac{G}{1-v_iG}=\frac{1}{1/G+\Sigma-\varepsilon_i}.
\end{equation}
The medium is fixed by requiring no scattering on average, $\sum_ic_iT_i=0$, which is the same as $G=\sum_ic_iG_i$. Equation~\eqref{eq:semi}, taken at $z-\Sigma$, gives $z-\Sigma=1/G+tG$, so that $1/G+\Sigma=z-tG$ and
\begin{equation}
G=\sum_i c_iG_i,\qquad G_i=\frac{1}{z-\varepsilon_i-tG}.
\label{eq:cpa}
\end{equation}
This is a cubic equation for $G$. The site densities are $\rho_i=-\mathrm{Im}\,G_i/\pi$. In the numerical check, site-resolved state counts from Eq.~\eqref{eq:cpa} agree within $0.003$ with the diagonalization of a 1200-site alloy whose random hopping produces the semicircular band.

\section{What averaging loses}

\subsection{Centres and widths}

Expand Eq.~\eqref{eq:cpa} at large $z$, where $G\approx1/z$:
\begin{equation}
G_i=\frac1z+\frac{\varepsilon_i}{z^2}+\frac{\varepsilon_i^2+t}{z^3}+\dots
\end{equation}
The coefficients are the moments of $\rho_i$. Each site density is therefore centred at its own level $\varepsilon_i$, however strongly the atoms are coupled. Averaging the second moment and subtracting the square of the mean level gives the variance of the total density,
\begin{equation}
\mu_2=\frac{D^2}{4}+c(1-c)\delta^2 .
\end{equation}
The VCA puts both centres at the mean and drops the second term. Relative to the variance of the pure band, the loss is $4c(1-c)(\delta/D)^2$.

\subsection{Total and site-resolved errors}

For small $\delta$, measure energies from the mean level and write $\varepsilon_i=\eta_i$, with $\sum_ic_i\eta_i=0$ and $\sum_ic_i\eta_i^2=c(1-c)\delta^2\equiv v$. With $w=z-tG$,
\begin{equation}
G_i=\frac{1}{w-\eta_i}=\frac1w+\frac{\eta_i}{w^2}+\frac{\eta_i^2}{w^3}+\dots,
\qquad
G=\frac1w+\frac{v}{w^3}+\dots
\label{eq:expand}
\end{equation}
The linear term cancels in the average but not on the sites. To leading order $1/w=g$, hence $G_A-G_B\approx\delta g^2$.

To integrate this over the band, set $E=D\cos\theta$, for which $g=(2/D)e^{-i\theta}$. Then $\mathrm{Im}\,g^2=-(4/D^2)\sin2\theta$ and $dE=D\sin\theta\,d\theta$ in magnitude. The site contrast, half the integrated absolute difference of the two site densities, is
\begin{equation}
\frac12\int|\rho_A-\rho_B|\,dE\approx
\frac{2\delta}{\pi D}\int_0^\pi|\sin2\theta|\sin\theta\,d\theta
=\frac{8}{3\pi}\frac{\delta}{D},
\label{eq:contrast}
\end{equation}
because the integral equals $2\int_0^\pi|\cos\theta|\sin^2\theta\,d\theta=4/3$. The VCA value is zero.

For the total density, put $G=g+\delta G$ into Eq.~\eqref{eq:expand}. Since $1/w=1/(z-tg-t\,\delta G)\approx g+tg^2\delta G$,
\begin{equation}
\delta G=\frac{v\,g^3}{1-tg^2},\qquad
\delta\rho=\frac{4v}{\pi D^3}\,\frac{\cos2\theta}{\sin\theta}.
\end{equation}
The second form uses $tg^2=e^{-2i\theta}$ and $1-e^{-2i\theta}=2i\sin\theta\,e^{-i\theta}$. Disorder removes states from the band centre, where $\cos2\theta<0$, and adds them towards the edges. The expansion diverges at the edges themselves, but the divergence is integrable. The fraction of states that the VCA puts at the wrong energy is then
\begin{equation}
\frac12\int|\delta\rho|\,dE\approx\frac{2v}{\pi D^2}\int_0^\pi|\cos2\theta|\,d\theta
=\frac{4}{\pi}\,c(1-c)\left(\frac{\delta}{D}\right)^2 .
\label{eq:misplaced}
\end{equation}
The total density is thus wrong at second order and the site densities already at first. A VCA band may look acceptable while its statement about each component is poor. In the full CPA at $c=1/2$, doubling $\delta/D$ from $0.1$ to $0.2$ multiplies the two errors by $3.94$ and $1.99$.

\subsection{Damping}

An averaged crystal has sharp Bloch states, while the alloy gives them a finite lifetime. From Eq.~\eqref{eq:expand}, $1/G\approx w-v/w$, so
\begin{equation}
\Sigma=z-tG-\frac1G=w-\frac1G\approx\frac vw\approx c(1-c)\delta^2\,G .
\end{equation}
The damping $-\mathrm{Im}\,\Sigma$ is proportional to the density of d states at the same energy. Outside the alloy band $G$ is real, and in this model d disorder then causes no damping.

At equal composition the band centre can be solved without expansion. With levels $\pm\delta/2$ and $z=0$, Eq.~\eqref{eq:cpa} becomes
\begin{equation}
G=\frac12\left[\frac{1}{-\delta/2-tG}+\frac{1}{\delta/2-tG}\right]
=\frac{-tG}{t^2G^2-\delta^2/4}.
\end{equation}
Dividing by $G\neq0$ gives $t^2G^2=(\delta^2-D^2)/4$. For $\delta<D$ the root with negative imaginary part is $G=-2i\sqrt{D^2-\delta^2}/D^2$. Inserting it in $\Sigma=-tG-1/G$ yields
\begin{equation}
\Sigma=\frac{i}{2}\sqrt{D^2-\delta^2}-\frac{iD^2}{2\sqrt{D^2-\delta^2}}
=-\frac{i\,\delta^2}{2\sqrt{D^2-\delta^2}} .
\label{eq:damp}
\end{equation}
The band-centre density is reduced from its VCA value by the factor $\sqrt{1-\delta^2/D^2}$. As $\delta\to D$ this density vanishes and the damping diverges.

\subsection{When the band splits}

For general composition, invert the relation between $z$ and $w$:
\begin{equation}
z=w+t\sum_i\frac{c_i}{w-\varepsilon_i},\qquad
\frac{dz}{dw}=1-t\sum_i\frac{c_i}{(w-\varepsilon_i)^2}.
\end{equation}
In a gap $G$ is real and falls with energy, so $w=z-tG$ rises with $z$, and $dz/dw>0$. Conversely, where $dz/dw>0$ on the real axis, a small positive imaginary part of $w$ gives $\mathrm{Im}\,z>0$ and $\mathrm{Im}\,G<0$. That is the physical solution, and it becomes real on the axis. A gap between the levels therefore exists if the sum times $t$ falls below one somewhere between them.

Let $a=w-\varepsilon_B$ and $b=\varepsilon_A-w$, with $a+b=\delta$. The sum $(1-c)/a^2+c/b^2$ is smallest when $(1-c)/a^3=c/b^3$. With $p=c^{1/3}$ and $q=(1-c)^{1/3}$ this means $a=\delta q/(p+q)$ and $b=\delta p/(p+q)$, and the minimum is $(p+q)^2(q+p)/\delta^2$. The splitting condition is
\begin{equation}
\delta>\frac D2\left[c^{1/3}+(1-c)^{1/3}\right]^{3/2}.
\label{eq:gap}
\end{equation}
The threshold is $D$ at $c=1/2$, $0.93D$ at $c=0.2$, and tends to $D/2$ for a single impurity, which then binds a state outside the host band. The averaged pictures fail well before this: at $\delta=0.6D$ and $c=1/2$ there is no gap, but the band-centre damping is already $0.23D$.

\section{How large the separations are}

\subsection{Levels from atomic spheres}

To place the alloys on this scale, I computed d levels for neutral atomic spheres of common radius $2.6$ bohr, in the nonrelativistic local spin-density approximation. Neutrality makes the electrostatic potential vanish at every sphere surface, which supplies a common energy zero. The band edges follow from the Wigner--Seitz rule: logarithmic derivative $0$ at the bottom and $-\infty$ at the top. $D$ is half the mean width of the two components.

The occupations are inputs. Cu is d$^{10}$s$^1$, Ni is d$^{9.4}$s$^{0.6}$ and Fe is d$^{7.4}$s$^{0.6}$. In the ferromagnetic cases the majority d shell holds five electrons on both atoms, so the d moments are $0.6$ for Ni and $2.6$ for Fe. The $0.6$ d holes of Ni reflect its rough measured moment, and I keep the same d count for nonmagnetic Ni in Cu-Ni.

For Cu-Ni the levels are $-0.001$ Ha (Cu) and $0.097$ Ha (Ni), and the widths are $0.151$ and $0.193$ Ha. Hence
\begin{equation}
\delta=0.097\ \mathrm{Ha}\;(2.7\ \mathrm{eV}),\quad
D=\frac{0.151+0.193}{4}=0.086\ \mathrm{Ha},\quad
\frac{\delta}{D}\approx1.1 .
\end{equation}
For majority-spin Ni-Fe the levels are $0.132$ Ha (Fe) and $0.088$ Ha (Ni), so $\delta=0.044$ Ha ($1.2$ eV). With $D=0.109$ Ha the ratio is $0.41$. For the minority spin, $\delta=0.208-0.106=0.102$ Ha ($2.8$ eV), $D=0.116$ Ha and the ratio is $0.88$.

\subsection{Why the two spins differ}

Without magnetism the Fe level lies $0.069$ Ha above that of Ni. Spin polarization lowers the majority level by $0.033$ Ha on Fe but by $0.009$ Ha on Ni, because the Fe moment is larger. The majority separation shrinks by the difference, $0.024$ Ha. The minority levels rise by $0.043$ and $0.010$ Ha, and their separation grows from $0.069$ to $0.102$ Ha. In this estimate the majority levels approach each other but do not coincide: about two thirds of the nonmagnetic separation remains.

\subsection{Consequences in the CPA}

At $c=1/2$ the full CPA gives:

\begin{center}
\begin{tabular}{lccc}
 & Cu-Ni & Ni-Fe maj. & Ni-Fe min.\\
\hline
$\delta/D$ & 1.14 & 0.41 & 0.88\\
lost/band variance & 1.29 & 0.17 & 0.78\\
misplaced fraction & 0.29 & 0.05 & 0.19\\
site contrast & 0.81 & 0.34 & 0.68\\
centre density, CPA/VCA & 0 & 0.91 & 0.47
\end{tabular}
\end{center}

For the majority spin, Eq.~\eqref{eq:misplaced} predicts a misplaced fraction of $0.41^2/\pi=0.05$, and Eq.~\eqref{eq:contrast} a contrast of $0.85\times0.41=0.35$, close to the full values. For Cu-Ni they predict $0.41$ and $0.96$ against $0.29$ and $0.81$, so the weak-disorder formulas overestimate there.

The position of the Fermi level completes the argument. The Cu-Ni alloy has on average $0.3$ d holes per atom, and a rigid band gives every atom this number. The CPA puts $0.56$ holes on each Ni atom and $0.04$ on each Cu atom, because the holes sit at the top of the band, where the weight is mostly Ni. These values are close to the assumed $0.6$ and $0$, so the occupations used for the spheres are nearly reproduced.

A full majority d band has no holes to misplace. Each site density integrates to one per orbital, so each atom holds five majority d electrons whatever the shape of the band. The averaged picture then gives the right count even though the site contrast of $0.34$ is not small. If the band is full, the Fermi level lies above it, where the d self-energy is real. That it is full is an input, the five majority electrons given to the spheres, and not a result. The model imposes no common Fermi level on the two spins, and with the levels and widths above, the Fermi level fixed by the minority filling falls somewhat below the top of the majority band.

The minority band has neither protection. A rigid band gives $1.6$ holes per atom, whereas the CPA gives $2.8$ on Fe and $0.4$ on Ni. The inputs were $2.6$ and $0.6$, so here the levels are not fully consistent with the filling. I expect self-consistency to reduce the separation somewhat, since extra electrons on Ni would raise its level and missing ones on Fe would lower its own.

\section{How far to trust the estimate}

The gap found for Cu-Ni should not be taken literally. The ratio exceeds the threshold by only $14$ per cent, and it depends on how a real d band is mapped to a semicircle. Equating the variance of a uniform band of width $W$, which is $W^2/12$, with $D^2/4$ gives $D=W/\sqrt3$ instead of $W/2$. That lowers $\delta/D$ from $1.14$ to $0.98$ and closes the gap. The disorder remains strong under either convention.

The occupation of Ni matters more. With d$^9$s$^1$ instead of d$^{9.4}$s$^{0.6}$ the Cu-Ni separation drops from $0.097$ to $0.035$ Ha. With the same $D$ the ratio is then about $0.41$, about the same as for majority-spin Ni-Fe. The classification of Cu-Ni as strongly disordered thus rests on the d count of Ni, here tied to its moment. Even with the smaller ratio the two cases would differ, because Cu-Ni has d holes at the Fermi level and the Ni-Fe majority band is assumed to have none.

The common hopping is a further approximation. The majority widths of Fe and Ni, $0.245$ and $0.190$ Ha, differ by more than their levels do. This disorder in $\Delta$ adds an error to the VCA that the two-level model does not count. The spheres also omit relativity, charge transfer, valence p states and a common self-consistent Fermi level. The numbers are estimates of scale, not results of a self-consistent KKR-CPA calculation.

\section{What to do in practice}

Take the d levels $C$ and widths $W$ of both components from self-consistent potentials in the alloy, separately for each spin, and not from free atoms or assumed occupations. Then form $4c(1-c)(\delta/D)^2$ and locate the Fermi level.

\begin{itemize}
\item If the ratio is well below one and the band is full, an averaged band serves for the total density of states and the electron count.
\item If the ratio is small but the Fermi level lies in the band, the total density may still serve. Site moments, site charges and component spectra need the CPA, since their error is of first order in $\delta/D$.
\item If the ratio approaches one, or $\delta$ approaches the threshold of Eq.~\eqref{eq:gap}, use the CPA for everything. Near equal composition the averaged band fails before a gap opens. In a dilute alloy the ratio can stay small while an impurity band splits off: at $c=0.05$ and $\delta=D$ the ratio is $0.19$, but the threshold is $0.79D$.
\end{itemize}

For Ni-Fe this means using the CPA for the calculation as a whole, because the minority spin requires it and both spins share one self-consistent density. The averaged majority band remains useful for interpretation: as long as that band stays full, a change in the number of d electrons is taken up by the minority spin. The argument lapses when the majority band acquires holes, which must be checked for each composition.

The single-site CPA has its own limit. It treats the surroundings of each atom as an average, so short-range order, clustering and the spread of local moments among different environments are absent. Where these matter, supercells or cluster extensions of the CPA are needed.

\section*{Computed values}
Only the program's output is given here, without the listing.
\begin{verbatim}
sphere radius: 2.60 bohr
Ar 3p level, sphere code: -0.3824 Ha; Gaussian basis: -0.3816 Ha
Cu nonmagnetic: d level C = -0.0009 Ha, d width = 0.1506 Ha
Ni nonmagnetic: d level C = 0.0965 Ha, d width = 0.1927 Ha
Fe nonmagnetic: d level C = 0.1652 Ha, d width = 0.2548 Ha
Ni majority: d level C = 0.0875 Ha, d width = 0.1900 Ha
Fe majority: d level C = 0.1319 Ha, d width = 0.2454 Ha
Ni minority: d level C = 0.1061 Ha, d width = 0.1956 Ha
Fe minority: d level C = 0.2083 Ha, d width = 0.2683 Ha
Fe minus Ni d level, nonmagnetic: 0.0687 Ha
Ni minus Cu d level if Ni is d9 s1: 0.0351 Ha
Cu-Ni: delta = 0.0974 Ha = 2.65 eV
  half-width D = 0.0858 Ha, delta/D = 1.135
  lost variance / band variance = 1.288
  misplaced fraction of states in VCA = 0.2877
  site contrast (VCA: 0) = 0.8058
  band-centre density, CPA/VCA = -0.000
Ni-Fe majority: delta = 0.0444 Ha = 1.21 eV
  half-width D = 0.1089 Ha, delta/D = 0.407
  lost variance / band variance = 0.166
  misplaced fraction of states in VCA = 0.0491
  site contrast (VCA: 0) = 0.3399
  band-centre density, CPA/VCA = 0.913
  band-centre damping = 0.00989 Ha
Ni-Fe minority: delta = 0.1023 Ha = 2.78 eV
  half-width D = 0.1160 Ha, delta/D = 0.882
  lost variance / band variance = 0.778
  misplaced fraction of states in VCA = 0.1927
  site contrast (VCA: 0) = 0.6839
  band-centre density, CPA/VCA = 0.472
  band-centre damping = 0.09561 Ha
Cu-Ni d holes per site, CPA: Ni 0.564, Cu 0.035; rigid: 0.300
Ni-Fe minority holes, CPA: Fe 2.833, Ni 0.366; rigid: 1.600
gap threshold delta/D: c=0.5 1.0000, c=0.2 0.9306
VCA error ratio on doubling delta: total 3.944, site 1.994
damping/D at delta/D = 0.6, c = 0.5: 0.2250
states below gap in 1000-site alloy with 800 low sites: 800
largest CPA deviation from 1200-site diagonalization: 0.0028
verified
\end{verbatim}
